# Prandtl number of the BGK and ellipsoidal-statistical gas models: test program

```python
"""
Result under test: the ellipsoidal-statistical (ES) kinetic model
    df/dt + c.grad f = (G - f)/tau
of a monatomic gas has viscosity mu = tau p/(1-nu), conductivity
kappa = (5/2)(k/m) tau p and Prandtl number Pr = 1/(1-nu).
G: Gaussian with density and mean velocity of f and covariance
   (1-nu)(kT/m) I + nu * (covariance of f);  nu = 0 is the BGK model.
c: molecular velocity, tau: relaxation time, p: pressure, T: temperature.
The tests use units with k/m = tau = 1; the wave and wall tests also take
T = density = 1 at equilibrium.
The Boltzmann value 2/3 is tested from binary-collision integrals.
"""
import numpy as np
import scipy.constants as sc
from scipy.integrate import quad
from scipy.special import eval_genlaguerre, roots_genlaguerre

I3 = np.eye(3)
rng = np.random.default_rng(4)


def gaussian(c, density, mean, cov):
    d = c - mean
    exponent = ((d @ np.linalg.inv(cov)) * d).sum(axis=1) / 2
    return density * np.exp(-exponent) / np.sqrt(np.linalg.det(2*np.pi*cov))


def target_covariance(cov, nu):
    return (1 - nu) * np.trace(cov) / 3 * I3 + nu * cov


# ---- Nonlinear relaxation of skewed distributions, by quadrature ----
axis = np.linspace(-9, 9, 55)
cell = (axis[1] - axis[0])**3
grid = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)


def random_covariance():
    q, _ = np.linalg.qr(rng.normal(size=(3, 3)))
    return q @ np.diag(rng.uniform(0.4, 1.0, 3)) @ q.T


entropy_rates = []
rate_stress, rate_heat = {}, {}
for sample in range(4):
    f = (gaussian(grid, 0.7, rng.uniform(-0.8, 0.8, 3), random_covariance())
         + gaussian(grid, 0.3, rng.uniform(-0.8, 0.8, 3), random_covariance()))
    n = f.sum() * cell
    u = f @ grid * cell / n
    C = grid - u
    C2 = (C**2).sum(axis=1)
    cov = (C * f[:, None]).T @ C * cell / n
    stress = n * (cov - np.trace(cov) / 3 * I3)
    heat = (f * C2) @ C * cell / 2
    assert np.linalg.norm(heat) > 1e-3 and np.linalg.norm(stress) > 1e-2
    for nu in (-0.5, 0.0, 0.6):
        lam = target_covariance(cov, nu)
        G = gaussian(grid, n, u, lam)
        change = G - f
        assert abs(change.sum() * cell) < 1e-7
        assert np.allclose(change @ grid * cell, 0, atol=1e-7)
        assert abs(change @ C2 * cell) < 1e-6
        d_stress = (C * change[:, None]).T @ C * cell
        d_heat = (change * C2) @ C * cell / 2
        assert np.allclose(d_stress, -(1 - nu) * stress, atol=1e-6)
        assert np.allclose(d_heat, -heat, atol=1e-6)
        rate_stress[nu] = -np.sum(d_stress * stress) / np.sum(stress**2)
        rate_heat[nu] = -(d_heat @ heat) / (heat @ heat)
        log_f = np.log(f)
        production = -(change @ log_f) * cell
        H_f = (f @ log_f) * cell
        H_G = np.sum(G * np.log(G)) * cell
        assert np.linalg.det(lam) >= np.linalg.det(cov)
        assert H_G < H_f and production >= H_f - H_G - 1e-7
        entropy_rates.append(production)
assert min(entropy_rates) > 0

needle = np.diag([2.96, 0.02, 0.02])
needle_ok = np.linalg.eigvalsh(target_covariance(needle, -0.50))[0]
needle_bad = np.linalg.eigvalsh(target_covariance(needle, -0.55))[0]
assert needle_ok > 0 > needle_bad

# ---- Streaming of a local Maxwellian whose fields obey Euler equations ----
n0, T0 = 1.3, 0.8
u0, grad_n, grad_T = rng.normal(size=(3, 3)) * 0.3
grad_u = rng.normal(size=(3, 3)) * 0.3      # element [i, j] = d u_i / d x_j
div_u = np.trace(grad_u)
n_dot = -u0 @ grad_n - n0 * div_u
u_dot = -grad_u @ u0 - grad_T - T0 * grad_n / n0
T_dot = -u0 @ grad_T - 2 * T0 * div_u / 3


def log_maxwellian(t, c):
    x = c * t
    dens = n0 + grad_n @ x + n_dot * t
    vel = u0 + grad_u @ x + u_dot * t
    temp = T0 + grad_T @ x + T_dot * t
    return np.log(dens) - 1.5*np.log(temp) - np.sum((c - vel)**2)/(2*temp)


shear = (grad_u + grad_u.T) / 2 - div_u / 3 * I3
for c in rng.normal(size=(6, 3)):
    h = 1e-5
    numeric = (log_maxwellian(h, c) - log_maxwellian(-h, c)) / (2 * h)
    w = c - u0
    formula = ((w @ w / (2*T0) - 2.5) * (w @ grad_T) / T0 + w @ shear @ w / T0)
    assert abs(numeric - formula) < 1e-6

# ---- Decay of shear and thermal waves from the linearized operator ----
SIZE = 10
node, weight = np.polynomial.hermite_e.hermegauss(SIZE)
weight = weight / weight.sum()
vel3 = np.stack(np.meshgrid(node, node, node, indexing="ij"), -1).reshape(-1, 3)
root_w = np.sqrt(np.einsum("i,j,k->ijk", weight, weight, weight).ravel())
half = SIZE // 2
even = (np.eye(SIZE) + np.eye(SIZE)[::-1])[:, :half] / np.sqrt(2)
odd = (np.eye(SIZE) - np.eye(SIZE)[::-1])[:, :half] / np.sqrt(2)
basis = {"shear": np.kron(np.eye(SIZE), np.kron(odd, even)),
         "thermal": np.kron(np.eye(SIZE), np.kron(even, even))}
maxwell = gaussian(vel3, 1.0, np.zeros(3), I3)
products = np.einsum("ai,aj->aij", vel3, vel3).reshape(-1, 9)
moment_rows = np.hstack([np.ones((len(vel3), 1)), vel3, products]).T


def target_from_moments(m, nu):
    mean = m[1:4] / m[0]
    cov = m[4:].reshape(3, 3) / m[0] - np.outer(mean, mean)
    return gaussian(vel3, m[0], mean, target_covariance(cov, nu)) / maxwell


def decay_over_k2(kind, k, nu):
    """Decay rate / k^2 of the mode whose eigenvalue is nearest zero."""
    m0 = np.concatenate([[1.0], np.zeros(3), I3.ravel()]).astype(complex)
    step = 1e-20                             # complex-step derivative
    jac = np.empty((len(vel3), 13))
    for a in range(13):
        m = m0.copy()
        m[a] += 1j * step
        jac[:, a] = target_from_moments(m, nu).imag / step
    B = basis[kind]
    gain = (B.T @ (root_w[:, None] * jac)) @ ((moment_rows * root_w) @ B)
    stream = B.T @ (vel3[:, :1] * B)
    values = np.linalg.eigvals(gain - np.eye(B.shape[1]) - 1j * k * stream)
    return -values[np.argmin(abs(values))].real / k**2


mode = {}
for nu in (0.0, -0.5, 0.3):
    s, t = (decay_over_k2(kind, 0.01, nu) for kind in ("shear", "thermal"))
    # the remaining difference is the next order in k, about k^2 = 1e-4
    assert abs(s * (1 - nu) - 1) < 2e-3 and abs(t - 1) < 2e-3
    mode[nu] = (s, t, s / t)

# ---- Boltzmann collision integrals: where the value 2/3 comes from ----


def inverse_bracket(power, angular, kind, terms):
    """First element of inverse collision matrix; g*sigma ~ g^power*angular."""
    x, wx = roots_genlaguerre(6, 0.5)
    y, wy = roots_genlaguerre(6, (1 + power) / 2)
    z, wz = np.polynomial.legendre.leggauss(9)
    phi = 2 * np.pi * np.arange(18) / 18
    X, Y, A, B, P = (v.ravel() for v in
                     np.meshgrid(x, y, z, z, phi, indexing="ij"))
    wt = np.einsum("i,j,k,l,m->ijklm", wx, wy, wz, wz, np.ones(18) / 18).ravel()
    sa, sb, zero = np.sqrt(1 - A**2), np.sqrt(1 - B**2), 0 * A
    centre = np.stack([zero, zero, np.sqrt(X)], 1)
    half_g = np.sqrt(Y)[:, None]             # half the relative speed
    before = half_g * np.stack([sa, zero, A], 1)
    after = half_g * np.stack([sb * np.cos(P), sb * np.sin(P), B], 1)
    wt = wt * angular(A * B + sa * sb * np.cos(P))

    def trial(c, order):
        e = (c**2).sum(axis=1) / 2
        if kind == "heat":
            return c * eval_genlaguerre(order + 1, 1.5, e)[:, None]
        dev = np.einsum("ai,aj->aij", c, c) - (2*e/3)[:, None, None] * I3
        return dev.reshape(-1, 9) * eval_genlaguerre(order, 2.5, e)[:, None]

    jump = [trial(centre + after, a) + trial(centre - after, a)
            - trial(centre + before, a) - trial(centre - before, a)
            for a in range(terms)]
    M = np.array([[wt @ (p * q).sum(axis=1) for q in jump] for p in jump])
    return np.linalg.inv(M)[0, 0]


def equilibrium_norm(kind):
    w3 = root_w**2
    e = (vel3**2).sum(axis=1) / 2
    if kind == "heat":
        return w3 @ (2 * e * (e - 2.5)**2)
    dev = np.einsum("ai,aj->aij", vel3, vel3) - (2*e/3)[:, None, None] * I3
    return w3 @ (dev**2).sum(axis=(1, 2))


def boltzmann_prandtl(power, angular, terms):
    t_stress = equilibrium_norm("stress") * inverse_bracket(
        power, angular, "stress", terms)
    t_heat = equilibrium_norm("heat") * inverse_bracket(
        power, angular, "heat", terms)
    return t_stress / t_heat


def isotropic(cos_chi):
    return np.ones_like(cos_chi)


def forward(cos_chi):
    return (1 + cos_chi)**2


for power in (0, 0.4, 1):
    for law in (isotropic, forward):
        assert abs(boltzmann_prandtl(power, law, 1) - 2/3) < 1e-9
pr_maxwell = boltzmann_prandtl(0, forward, 3)
pr_sphere1 = boltzmann_prandtl(1, isotropic, 1)
pr_sphere2 = boltzmann_prandtl(1, isotropic, 2)
pr_sphere3 = boltzmann_prandtl(1, isotropic, 3)
assert abs(pr_maxwell - 2/3) < 1e-9
assert 1e-3 < abs(pr_sphere3 - 2/3) < 1e-2
assert abs(pr_sphere3 - pr_sphere2) < 2e-3

# ---- Wall estimates: flux balance at a fully accommodating wall ----
zl, wl = np.polynomial.legendre.leggauss(60)
zl, wl = 4.5 * (zl + 1), 4.5 * wl
wl = wl * np.exp(-zl**2 / 2) / np.sqrt(2 * np.pi)
cx, cy, cz = (v.ravel() for v in np.meshgrid(node, node, -zl, indexing="ij"))
wh = np.einsum("i,j,k->ijk", weight, weight, wl).ravel()
energy = (cx**2 + cy**2 + cz**2) / 2
slope = 0.03                                # tau * temperature gradient
incoming = wh * (1 - slope * cz * (energy - 2.5))
heat_flux = -2.5 * slope
wall_T = 1 + heat_flux * np.sqrt(2 * np.pi) / 4
mass_in = incoming @ -cz
emitted_energy = mass_in * wall_T * (wh @ (-cz*energy)) / (wh @ -cz)
assert abs(emitted_energy - incoming @ (-cz*energy) - heat_flux) < 1e-8
slip = slope * np.sqrt(2 * np.pi) / 2        # shear stress = -slope
x_momentum_in = (wh * (1 - slope * cx * cz)) @ (-cz * (cx + slip))
assert abs(-x_momentum_in + slope) < 1e-8

# ---- Worked example: argon purge in a layer-deposition reactor ----
molar_mass = 39.95                          # g/mol
mu = 3.2e-5                                 # Pa s, rough, argon near 450 K
p = 1.0 * sc.torr
T_hot, T_cold = 500.0, 400.0
gap, length, speed = 0.010, 0.300, 2.0
T = (T_hot + T_cold) / 2
dT = T_hot - T_cold
Rg = sc.k / (molar_mass * 1.0 * sc.atomic_mass)
cp = 2.5 * Rg
rho = p / (Rg * T)


def model(tau, nu):
    visc, cond = tau * p / (1 - nu), 2.5 * Rg * tau * p
    flux = cond * dT / gap * 0.1             # mW/cm2
    drop = 12 * visc * speed * length / gap**2 / sc.torr * 1e3
    return tau * 1e9, visc * 1e6, cond * 1e3, flux, drop


kappa = cp * mu / (2 / 3)
tau_es = 1.5 * mu / p
rows = [("BGK, mu matched", model(mu / p, 0.0)),
        ("BGK, kappa matched", model(kappa / (2.5 * Rg * p), 0.0)),
        ("ES, nu=-1/2", model(tau_es, -0.5))]
assert np.isclose(rows[2][1][1], mu * 1e6)
assert np.isclose(rows[2][1][2], kappa * 1e3)

free_path = mu / p * np.sqrt(np.pi * Rg * T / 2)
jump_length = kappa * np.sqrt(2 * np.pi * Rg * T) / (4 * Rg * p)
heat_factor = 1 / (1 + 2 * jump_length / gap)
profile = np.polynomial.Polynomial([free_path / gap / 2, 0.5, -0.5])
flow_gain = profile.integ()(1.0) * 12
assert np.isclose(flow_gain, 1 + 6 * free_path / gap)
k_gap = np.pi / gap * tau_es * np.sqrt(Rg * T)
high_shear = decay_over_k2("shear", k_gap, -0.5) * 1.5 - 1
high_heat = decay_over_k2("thermal", k_gap, -0.5) - 1
exponent_T = 0.8                            # rough: kappa ~ T^0.8
mean_kappa = quad(lambda s: (s / T)**exponent_T, T_cold, T_hot)[0] / dT
black = sc.Stefan_Boltzmann * (T_hot**4 - T_cold**4) * 0.1
rayleigh = sc.g / T * dT * gap**3 * rho**2 * cp / (mu * kappa)
reynolds = rho * speed * gap / mu
entry = speed * gap**2 * rho * cp / kappa
mach = speed / np.sqrt(5 / 3 * Rg * T)

print("TESTS OF THE MODEL (rates in 1/tau)")
for nu in (0.0, -0.5):
    print(f"nu={nu:4.1f}: stress rate {rate_stress[nu]:.4f}, "
          f"heat-flux rate {rate_heat[nu]:.4f}")
print("wave decay/(k^2 tau kT/m) at k tau sqrt(kT/m) = 0.01:")
for nu, (s, t, r) in mode.items():
    print(f"nu={nu:4.1f}: shear {s:.4f}, thermal {t:.4f}, ratio Pr {r:.4f}")
print(f"smallest entropy production, 12 cases: {min(entropy_rates):.4f} (>0)")
print("needle covariance diagonal (kT/m):", np.diag(needle))
print(f"least target eigenvalue, nu=-0.50: {needle_ok:.3f} kT/m")
print(f"least target eigenvalue, nu=-0.55: {needle_bad:.3f} kT/m")
print("BOLTZMANN PRANDTL NUMBERS")
print(f"Maxwell molecules, 3 terms: {pr_maxwell:.5f}")
print(f"hard spheres, 1, 2, 3 terms: {pr_sphere1:.5f}, "
      f"{pr_sphere2:.5f}, {pr_sphere3:.5f}")
print(f"hard-sphere shift from 2/3: {100*(pr_sphere3*1.5-1):.2f} %")
print("ARGON EXAMPLE, INPUTS")
print(f"molar mass {molar_mass} g/mol; viscosity {mu*1e6:.0f} uPa s (rough)")
print(f"pressure {p/sc.torr:.1f} Torr = {p:.1f} Pa")
print(f"wafer {T_hot:.0f} K, showerhead {T_cold:.0f} K, mean {T:.0f} K")
print(f"gap {gap*1e3:.0f} mm, length {length*1e3:.0f} mm, speed {speed:.0f} m/s")
print("INTERMEDIATE VALUES")
print(f"k/m {Rg:.1f} J/(kg K); cp {cp:.1f} J/(kg K)")
print(f"density {rho*1e3:.3f} g/m3; sqrt(kT/m) {np.sqrt(Rg*T):.1f} m/s")
print(f"mean free path {free_path*1e6:.1f} um; Knudsen {free_path/gap:.5f}")
print("MODELS: tau ns | mu uPa s | kappa mW/(m K) | flux mW/cm2 | drop mTorr")
for name, v in rows:
    print(f"{name}: {v[0]:.1f} | {v[1]:.1f} | {v[2]:.2f} | {v[3]:.2f} | {v[4]:.2f}")
print(f"ES heat flux in SI: {rows[2][1][3]*10:.1f} W/m2")
print(f"ES pressure drop in SI: {rows[2][1][4]*1e-3*sc.torr:.3f} Pa")
print("NEGLECTED EFFECTS")
print(f"jump length, no Knudsen layer (low estimate): {jump_length*1e6:.1f} um per wall")
print(f"heat flux change from this jump (low estimate): {100*(heat_factor-1):.2f} %")
print(f"pressure drop change from slip, no Knudsen layer (low estimate): {100*(1/flow_gain-1):.2f} %")
print(f"k tau sqrt(kT/m) for k=pi/gap: {k_gap:.4f}")
print(f"higher gradients: shear {100*high_shear:.3f} %, "
      f"thermal {100*high_heat:.3f} %")
print(f"kappa ~ T^{exponent_T} (rough) changes flux by {100*(mean_kappa-1):.3f} %")
print(f"pressure drop / pressure {rows[2][1][4]*1e-3*sc.torr/p*100:.2f} %")
print(f"black-body radiation limit {black:.1f} mW/cm2")
print(f"radiation limit / ES gas conduction {black/rows[2][1][3]:.2f}")
print(f"Rayleigh {rayleigh:.2e}; Reynolds {reynolds:.2f}; Mach {mach:.4f}")
print(f"thermal entry length scale {entry*1e3:.1f} mm")
print("all good")
```

Output:

```
TESTS OF THE MODEL (rates in 1/tau)
nu= 0.0: stress rate 1.0000, heat-flux rate 1.0000
nu=-0.5: stress rate 1.5000, heat-flux rate 1.0000
wave decay/(k^2 tau kT/m) at k tau sqrt(kT/m) = 0.01:
nu= 0.0: shear 0.9999, thermal 0.9998, ratio Pr 1.0001
nu=-0.5: shear 0.6666, thermal 0.9998, ratio Pr 0.6667
nu= 0.3: shear 1.4285, thermal 0.9998, ratio Pr 1.4287
smallest entropy production, 12 cases: 0.0137 (>0)
needle covariance diagonal (kT/m): [2.96 0.02 0.02]
least target eigenvalue, nu=-0.50: 0.020 kT/m
least target eigenvalue, nu=-0.55: -0.078 kT/m
BOLTZMANN PRANDTL NUMBERS
Maxwell molecules, 3 terms: 0.66667
hard spheres, 1, 2, 3 terms: 0.66667, 0.66153, 0.66085
hard-sphere shift from 2/3: -0.87 %
ARGON EXAMPLE, INPUTS
molar mass 39.95 g/mol; viscosity 32 uPa s (rough)
pressure 1.0 Torr = 133.3 Pa
wafer 500 K, showerhead 400 K, mean 450 K
gap 10 mm, length 300 mm, speed 2 m/s
INTERMEDIATE VALUES
k/m 208.1 J/(kg K); cp 520.3 J/(kg K)
density 1.424 g/m3; sqrt(kT/m) 306.0 m/s
mean free path 92.1 um; Knudsen 0.00921
MODELS: tau ns | mu uPa s | kappa mW/(m K) | flux mW/cm2 | drop mTorr
BGK, mu matched: 240.0 | 32.0 | 16.65 | 16.65 | 17.28
BGK, kappa matched: 360.0 | 48.0 | 24.97 | 24.97 | 25.92
ES, nu=-1/2: 360.0 | 32.0 | 24.97 | 24.97 | 17.28
ES heat flux in SI: 249.7 W/m2
ES pressure drop in SI: 2.304 Pa
NEGLECTED EFFECTS
jump length, no Knudsen layer (low estimate): 172.6 um per wall
heat flux change from this jump (low estimate): -3.34 %
pressure drop change from slip, no Knudsen layer (low estimate): -5.23 %
k tau sqrt(kT/m) for k=pi/gap: 0.0346
higher gradients: shear -0.106 %, thermal -0.214 %
kappa ~ T^0.8 (rough) changes flux by -0.033 %
pressure drop / pressure 1.73 %
black-body radiation limit 209.2 mW/cm2
radiation limit / ES gas conduction 8.38
Rayleigh 2.88e-03; Reynolds 0.89; Mach 0.0051
thermal entry length scale 5.9 mm
all good
```
